# Nabarro-Herring and Coble creep from the vacancy balance in a grain: verification in Python

```python
"""Diffusional creep of a spherical grain under uniaxial tension.

Result under test:
  rate = (40/3) (Omega stress/kT) D_L/d^2 + 40 (Omega stress/kT) delta D_B/d^3
  crossover diameter = 3 delta D_B/D_L
Omega: atomic volume; d: grain diameter; delta: boundary width;
D_L, D_B: lattice and boundary self-diffusivity; kT: thermal energy.
Each grain owns half of the boundary width. Boundaries slide freely.
All calculations use SI units; printed values use engineering units.
"""
import numpy as np
from scipy.constants import k as k_B, e as charge
from scipy.optimize import fsolve, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Round model parameters, resembling lead-rich solder. Tin-rich alloys can
# have much faster boundary diffusion, hence other rates and crossovers.
temperature = 400.0
stress = 0.3e6
diameter = 10e-6
omega = 3.0e-29
delta = 0.5e-9
prefactor_L, energy_L = 1e-4, 1.1 * charge
prefactor_B, energy_B = 1e-4, 0.7 * charge
vacancy_energy = 0.5 * charge
shear_modulus, burgers = 7e9, 0.35e-9
dorn_factor, dorn_power = 2e8, 5
surface_energy, bump_radius = 0.5, 50e-6

kT = k_B * temperature
D_L = prefactor_L * np.exp(-energy_L / kT)
D_B = prefactor_B * np.exp(-energy_B / kT)
drive = omega * stress / kT


def lattice_rate(d):
    return 40 / 3 * drive * D_L / d**2


def boundary_rate(d):
    return 40 * drive * delta * D_B / d**3


def crossover(T):
    ratio = prefactor_B / prefactor_L
    ratio *= np.exp((energy_L - energy_B) / (k_B * T))
    return 3 * delta * ratio


d_cross = crossover(temperature)


def solve_network(first, second, conductance, source):
    """Solve a conserved flow network, with node zero as reference."""
    a, b = np.asarray(first), np.asarray(second)
    g = np.asarray(conductance, float)
    scale = g.max()
    g = g / scale
    size = len(source)
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    data = np.concatenate([g, g, -g, -g])
    matrix = coo_matrix((data, (rows, cols)), shape=(size, size)).tocsc()
    field = np.zeros(size)
    field[1:] = spsolve(matrix[1:, 1:], source[1:] / scale)
    return field


def sphere_network(d, n=48):
    """Return creep rate and lattice share from coupled transport.

    Only the grain-shape change is imposed; the stress is solved for.
    A common factor 2 pi is omitted from all areas and sources.
    """
    R = d / 2
    r = np.linspace(0, R, n + 1)
    theta = np.linspace(0, np.pi, n + 1)
    x = np.cos(theta)
    band = x[:-1] - x[1:]
    primitive = (x**3 - x) / 2
    p2_band = primitive[:-1] - primitive[1:]
    dr, dtheta = R / n, np.pi / n
    mobility_L = D_L * omega / kT
    mobility_B = delta * D_B * omega / (2 * kT)
    nodes = np.arange((n + 1) * n).reshape(n + 1, n)
    first, second, conductance = [], [], []
    for i in range(n):
        distance = dr if i < n - 1 else dr / 2
        radial = mobility_L * r[i + 1]**2 * band / distance
        first.extend(nodes[i])
        second.extend(nodes[i + 1])
        conductance.extend(radial)
        middle = (r[i] + r[i + 1]) / 2
        area = np.sin(theta[1:-1]) * (r[i + 1]**2 - r[i]**2) / 2
        first.extend(nodes[i, :-1])
        second.extend(nodes[i, 1:])
        conductance.extend(mobility_L * area / (middle * dtheta))
    first.extend(nodes[n, :-1])
    second.extend(nodes[n, 1:])
    conductance.extend(mobility_B * np.sin(theta[1:-1]) / dtheta)
    source = np.zeros(nodes.size)
    source[nodes[n]] = R**3 * p2_band
    field = solve_network(first, second, conductance, source)
    surface = field[nodes[n]]
    stress_per_rate = 1.5 * np.sum(surface * p2_band)
    arriving = mobility_L * R**2 * band / (dr / 2)
    arriving *= surface - field[nodes[n - 1]]
    cap = p2_band > 0
    share = arriving[cap].sum() / source[nodes[n]][cap].sum()
    return stress / stress_per_rate, share


# Coupled transport over sizes that span both regimes.
network_errors = []
for factor in (0.01, 0.1, 1.0, 10.0, 100.0):
    d_test = factor * d_cross
    numeric = sphere_network(d_test)[0]
    formula = lattice_rate(d_test) + boundary_rate(d_test)
    network_errors.append(abs(numeric / formula - 1))
network_error = max(network_errors)
assert network_error < 0.005  # second-order mesh error
mesh_shift = abs(sphere_network(diameter, 24)[0]
                 / sphere_network(diameter, 48)[0] - 1)
assert mesh_shift < 0.01


def network_slope(d):
    return np.log2(sphere_network(2 * d)[0] / sphere_network(d)[0])


slope_small = network_slope(1e-3 * d_cross)
slope_large = network_slope(1e3 * d_cross)
assert abs(slope_small + 3) < 0.01
assert abs(slope_large + 2) < 0.01
share_cross = sphere_network(d_cross)[1]
assert abs(share_cross - 0.5) < 0.005

# Boundary vacancy fraction from direct free-energy minimization.


def vacancy_minimum(work):
    def free_energy(log_x):
        y = np.exp(log_x)
        return (y * (vacancy_energy / kT - work) + y * log_x
                + (1 - y) * np.log1p(-y))
    result = minimize_scalar(free_energy, bounds=(-20, -8),
                             method="bounded", options={"xatol": 1e-10})
    return np.exp(result.x)


vacancy_fraction = vacancy_minimum(0.0)
for work in (-0.3, 0.3):
    ratio = vacancy_minimum(work) / vacancy_fraction
    assert abs(ratio / np.exp(work) - 1) < 1e-5

# Mean stress tensor from normal tractions on a sphere.
x, weight = np.polynomial.legendre.leggauss(40)
P2 = (3 * x**2 - 1) / 2
normal_stress = stress / 3 + 5 * stress / 3 * P2
phi = np.arange(16) * 2 * np.pi / 16
mean_stress = np.zeros((3, 3))
for angle in phi:
    side = np.sqrt(1 - x**2)
    normal = np.array([side * np.cos(angle), side * np.sin(angle), x])
    mean_stress += 3 / (2 * len(phi)) * np.einsum(
        "q,q,iq,jq->ij", weight, normal_stress, normal, normal)
assert np.allclose(mean_stress, np.diag([0, 0, stress]),
                   atol=1e-10 * stress)
unrelaxed_amplitude = 2.5 * np.sum(weight * stress * x**2 * P2)
unrelaxed_ratio = unrelaxed_amplitude / (5 * stress / 3)
assert abs(unrelaxed_ratio - 0.4) < 1e-12

# Exponential vacancy law with the exact loading conditions.


def nonlinear_ratio(work):
    def conditions(values):
        A, B = values
        local = np.log(A + B * P2)
        return [1.5 * np.sum(weight * local) / work - 1,
                1.5 * np.sum(weight * local * P2) / work - 1]
    guess = [1 + work / 3, 5 * work / 3]
    answer, _, status, message = fsolve(
        conditions, guess, full_output=True, xtol=1e-12)
    assert np.max(np.abs(conditions(answer))) < 1e-7, message
    return answer[1] / (5 * work / 3)


nonlinear_shift = nonlinear_ratio(drive) - 1
assert abs(nonlinear_ratio(1e-4) - 1) < 2e-4
assert abs(nonlinear_shift) < 0.01

# Cubic grains: edge length and strain rate are one in these solvers.


def cube_lattice_stress(n):
    h = 1 / n
    nodes = np.arange(n**3).reshape(n, n, n)
    first, second = [], []
    source = np.zeros(n**3)
    for axis, velocity in enumerate((-0.25, -0.25, 0.5)):
        moved = np.moveaxis(nodes, axis, 0)
        first.extend(moved[:-1].ravel())
        second.extend(moved[1:].ravel())
        source[moved[0].ravel()] += velocity * h**2
        source[moved[-1].ravel()] += velocity * h**2
    field = solve_network(first, second, np.full(len(first), h), source)
    z_mean = field[nodes[:, :, -1]].mean() + 0.5 * h / 2
    x_mean = field[nodes[-1, :, :]].mean() - 0.25 * h / 2
    return z_mean - x_mean


def cube_boundary_stress(n):
    h = 1 / n
    edge_owner, first, second = {}, [], []
    source, face_axis = [], []
    for axis in range(3):
        tangents = [j for j in range(3) if j != axis]
        for position in (0, 2 * n):
            for u in range(1, 2 * n, 2):
                for v in range(1, 2 * n, 2):
                    centre = [0, 0, 0]
                    centre[axis] = position
                    centre[tangents[0]], centre[tangents[1]] = u, v
                    node = len(source)
                    source.append((0.5 if axis == 2 else -0.25) * h**2)
                    face_axis.append(axis)
                    for tangent in tangents:
                        for step in (-1, 1):
                            midpoint = centre.copy()
                            midpoint[tangent] += step
                            key = tuple(midpoint)
                            if key in edge_owner:
                                first.append(edge_owner[key])
                                second.append(node)
                            else:
                                edge_owner[key] = node
    field = solve_network(first, second, np.full(len(first), 0.5),
                          np.array(source))
    face_axis = np.array(face_axis)
    return field[face_axis == 2].mean() - field[face_axis == 0].mean()


coarse, fine = cube_lattice_stress(6), cube_lattice_stress(12)
cube_L = 1 / (fine + (fine - coarse) / 3)
assert abs(cube_L - 8) < 1e-6
coarse, fine = cube_boundary_stress(12), cube_boundary_stress(24)
cube_B = 1 / (fine + (fine - coarse) / 3)
cube_shift = abs(fine / coarse - 1)
odd = np.arange(1, 400, 2)
m, q = np.meshgrid(odd, odd)
square_mean = np.sum(64 / (np.pi**6 * m**2 * q**2 * (m**2 + q**2)))
cube_lower = 12.0
cube_upper = 1 / (square_mean + 1 / 24)
assert cube_lower < cube_B < cube_upper
assert cube_shift < 0.02
equivalent = (6 / np.pi)**(1 / 3)  # sphere diameter / cube edge
shape_L = cube_L * equivalent**2 / (40 / 3)
shape_B = cube_B * equivalent**3 / 40
cube_cross_factor = equivalent * cube_B / cube_L

# Effects outside the diffusional model, for the same example.
rate_L, rate_B = lattice_rate(diameter), boundary_rate(diameter)
rate = rate_L + rate_B
dislocation_rate = (dorn_factor * D_L * shear_modulus * burgers / kT
                    * (stress / shear_modulus)**dorn_power)
rate_cross = lattice_rate(d_cross) + boundary_rate(d_cross)
power = 1 / (dorn_power - 1)
equal_stress = stress * (rate / dislocation_rate)**power
equal_stress_cross = stress * (rate_cross / dislocation_rate)**power
capillary_stress = surface_energy / bump_radius
vacancy_time = (diameter / 2)**2 * vacancy_fraction / D_L
elastic_time = stress / (shear_modulus * rate)
strain_time = 0.01 / rate
assert dislocation_rate < 0.05 * rate
assert dislocation_rate > rate_cross
assert max(vacancy_time, elastic_time) < 0.05 * strain_time

print(f"Temperature: {temperature:.0f} K; kT: {kT / charge:.5f} eV")
print(f"Stress: {stress / 1e6:.2f} MPa")
print(f"Grain diameter: {diameter * 1e6:.1f} um")
print(f"Atomic volume: {omega * 1e27:.3f} nm^3")
print(f"Boundary width: {delta * 1e9:.2f} nm")
print(f"Diffusion prefactors L, B: {prefactor_L * 1e4:.2f}, "
      f"{prefactor_B * 1e4:.2f} cm^2/s")
print(f"Activation energies L, B: {energy_L / charge:.2f}, "
      f"{energy_B / charge:.2f} eV")
print(f"Lattice diffusivity: {D_L * 1e4:.4e} cm^2/s")
print(f"Boundary diffusivity: {D_B * 1e4:.4e} cm^2/s")
print(f"Diffusivity ratio B/L: {D_B / D_L:.4e}")
print(f"Omega stress/kT: {drive:.5e}")
print(f"Normal stress pole, equator: {2 * stress / 1e6:.3f}, "
      f"{-stress / 2e6:.3f} MPa")
print(f"Nabarro-Herring rate: {rate_L:.4e} 1/s")
print(f"Coble rate: {rate_B:.4e} 1/s")
print(f"Total diffusional rate: {rate:.4e} 1/s")
print(f"Time to 1% strain: {strain_time / 86400:.2f} days")
for T in (300, 350, 400):
    print(f"Crossover diameter at {T} K: {crossover(T) * 1e6:.2f} um")
for size in (1, 10, 100, 1000):
    d = size * 1e-6
    print(f"Rates at {size} um, NH and Coble: "
          f"{lattice_rate(d):.3e}, {boundary_rate(d):.3e} 1/s")
print(f"Largest network error: {100 * network_error:.3f} %")
print(f"Sphere mesh shift, 24 to 48: {100 * mesh_shift:.3f} %")
print(f"Network slope, small grains: {slope_small:.4f}")
print(f"Network slope, large grains: {slope_large:.4f}")
print(f"Lattice share at crossover: {share_cross:.4f}")
print(f"Finite-stress rate shift: {100 * nonlinear_shift:.3f} %")
print(f"Unrelaxed/relaxed rate: {unrelaxed_ratio:.3f}")
print(f"Cube coefficients L, B: {cube_L:.3f}, {cube_B:.3f}")
print(f"Cube B bounds: {cube_lower:.3f}, {cube_upper:.3f}")
print(f"Cube B mesh shift, 12 to 24: {100 * cube_shift:.3f} %")
print(f"Cube/sphere rates at equal volume L, B: "
      f"{shape_L:.3f}, {shape_B:.3f}")
print(f"Cube crossover factor, equal-volume diameter: "
      f"{cube_cross_factor:.3f}")
print(f"Dislocation model: factor {dorn_factor:.1e}, power {dorn_power}")
print(f"Shear modulus: {shear_modulus / 1e9:.1f} GPa; "
      f"Burgers length: {burgers * 1e9:.2f} nm")
print(f"Dislocation rate: {dislocation_rate:.3e} 1/s")
print(f"Dislocation/diffusional rate at 10 um: "
      f"{dislocation_rate / rate:.4f}")
print(f"Dislocation/diffusional rate at crossover: "
      f"{dislocation_rate / rate_cross:.2f}")
print(f"Equal-rate stress at 10 um: {equal_stress / 1e6:.3f} MPa")
print(f"Equal-rate stress at crossover: "
      f"{equal_stress_cross / 1e6:.3f} MPa")
print(f"Surface energy: {surface_energy:.2f} J/m^2; "
      f"bump radius: {bump_radius * 1e6:.0f} um")
print(f"Capillary stress: {capillary_stress / 1e6:.4f} MPa, "
      f"{100 * capillary_stress / stress:.2f} % of load")
print(f"Vacancy formation energy: {vacancy_energy / charge:.2f} eV; "
      f"fraction: {vacancy_fraction:.3e}")
print(f"Vacancy relaxation time, upper estimate: {vacancy_time:.2f} s")
print(f"Elastic redistribution time scale: {elastic_time / 3600:.2f} h")
print("checks complete")
```

Running it gives:

```
Temperature: 400 K; kT: 0.03447 eV
Stress: 0.30 MPa
Grain diameter: 10.0 um
Atomic volume: 0.030 nm^3
Boundary width: 0.50 nm
Diffusion prefactors L, B: 1.00, 1.00 cm^2/s
Activation energies L, B: 1.10, 0.70 eV
Lattice diffusivity: 1.3823e-14 cm^2/s
Boundary diffusivity: 1.5149e-09 cm^2/s
Diffusivity ratio B/L: 1.0959e+05
Omega stress/kT: 1.62967e-03
Normal stress pole, equator: 0.600, -0.150 MPa
Nabarro-Herring rate: 3.0036e-10 1/s
Coble rate: 4.9376e-09 1/s
Total diffusional rate: 5.2380e-09 1/s
Time to 1% strain: 22.10 days
Crossover diameter at 300 K: 7866.75 um
Crossover diameter at 350 K: 862.66 um
Crossover diameter at 400 K: 164.39 um
Rates at 1 um, NH and Coble: 3.004e-08, 4.938e-06 1/s
Rates at 10 um, NH and Coble: 3.004e-10, 4.938e-09 1/s
Rates at 100 um, NH and Coble: 3.004e-12, 4.938e-12 1/s
Rates at 1000 um, NH and Coble: 3.004e-14, 4.938e-15 1/s
Largest network error: 0.070 %
Sphere mesh shift, 24 to 48: 0.011 %
Network slope, small grains: -2.9986
Network slope, large grains: -2.0007
Lattice share at crossover: 0.5002
Finite-stress rate shift: 0.093 %
Unrelaxed/relaxed rate: 0.400
Cube coefficients L, B: 8.000, 12.582
Cube B bounds: 12.000, 13.019
Cube B mesh shift, 12 to 24: 1.338 %
Cube/sphere rates at equal volume L, B: 0.924, 0.601
Cube crossover factor, equal-volume diameter: 1.951
Dislocation model: factor 2.0e+08, power 5
Shear modulus: 7.0 GPa; Burgers length: 0.35 nm
Dislocation rate: 1.773e-11 1/s
Dislocation/diffusional rate at 10 um: 0.0034
Dislocation/diffusional rate at crossover: 7.98
Equal-rate stress at 10 um: 1.244 MPa
Equal-rate stress at crossover: 0.179 MPa
Surface energy: 0.50 J/m^2; bump radius: 50 um
Capillary stress: 0.0100 MPa, 3.33 % of load
Vacancy formation energy: 0.50 eV; fraction: 5.015e-07
Vacancy relaxation time, upper estimate: 9.07 s
Elastic redistribution time scale: 2.27 h
checks complete
```
